# Product of neutral carbon and silicon vacancy densities in silicon carbide: verification in Python

```python
"""
Result under test: in SiC at equilibrium the densities of isolated neutral
carbon and silicon vacancies obey, in the dilute limit,
    n_C * n_Si = N^2 * theta_C * theta_Si * exp(-G_S/kT),  G_S = g + a_C + a_Si,
which depends on temperature T but not on the carbon chemical potential mu_C.
N: sites per volume on each sublattice; theta: spin and vibration weight;
g: free energy per SiC unit of perfect crystal; a_X: free energy to take an
X atom from a fixed site to the energy zero; x_X: vacant fraction of sites.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import gammaln

K_B = const.k / const.e  # eV/K

# ---- Closed crystal: explicit sum over the number of cells (energies in kT)
g_cell, a_c, a_si = -2.0, 7.6, 10.0
th_c, th_si = 2.0, 3.0
law = th_c * th_si * np.exp(-(g_cell + a_c + a_si))


def closed_crystal(atoms_c, atoms_si):
    """Return ln Z and the mean vacant fractions at fixed atom numbers."""
    cells = max(atoms_c, atoms_si) + np.arange(1, 200001, dtype=float)
    vac_c, vac_si = cells - atoms_c, cells - atoms_si
    ln_w = (2 * gammaln(cells + 1) - gammaln(vac_c + 1) - gammaln(vac_si + 1)
            - gammaln(atoms_c + 1.0) - gammaln(atoms_si + 1.0)
            + vac_c * (np.log(th_c) - a_c) + vac_si * (np.log(th_si) - a_si)
            - cells * g_cell)
    top = ln_w.max()
    w = np.exp(ln_w - top)
    total = w.sum()
    mean_cells = (w @ cells) / total
    return (top + np.log(total), (w @ vac_c) / total / mean_cells,
            (w @ vac_si) / total / mean_cells)


print("Closed crystal, 1e8 C atoms, energies in kT")
print(f"predicted x_C*x_Si = {law:.5e}")
base, step = 10**8, 100
mu_seen = []
for excess_si in (-300000, 0, 300000):
    nc, nsi = base, base + excess_si
    _, x_c, x_si = closed_crystal(nc, nsi)
    mu_c = -(closed_crystal(nc + step, nsi)[0]
             - closed_crystal(nc - step, nsi)[0]) / (2 * step)
    mu_si = -(closed_crystal(nc, nsi + step)[0]
              - closed_crystal(nc, nsi - step)[0]) / (2 * step)
    # finite-size errors are of order one over the number of vacancies
    assert abs(x_c * x_si / law - 1) < 2e-5
    assert abs(np.log(x_c / (1 - x_c) / th_c) + a_c + mu_c) < 5e-5
    assert abs(np.log(x_si / (1 - x_si) / th_si) + a_si + mu_si) < 5e-5
    blocking = np.log((1 - x_c) * (1 - x_si))
    assert abs(mu_c + mu_si - g_cell - blocking) < 5e-5
    mu_seen.append(mu_c)
    print(f"Si excess {excess_si:7d}: x_C={x_c:.4e} x_Si={x_si:.4e} "
          f"product={x_c * x_si:.5e}")
    print(f"   mu_C={mu_c:.4f} kT, mu_C+mu_Si-g={mu_c + mu_si - g_cell:.5f} kT")
assert max(mu_seen) - min(mu_seen) > 1.0

# ---- Worked example: rough values in the regime of SiC growth
N = 4.8e22            # cm^-3
H_C, H_SI = 5.0, 7.7  # eV, at the carbon-rich limit
THETA = 150.0
WINDOW = 0.4          # eV, width of the carbon window
T0 = 2100.0           # K
kT = K_B * T0


def densities(dmu, temp, dmu_si=None):
    """Dilute neutral densities; dmu = mu_C minus its carbon-rich value."""
    shift_si = -dmu if dmu_si is None else dmu_si
    return (N * THETA * np.exp(-(H_C + dmu) / (K_B * temp)),
            N * THETA * np.exp(-(H_SI + shift_si) / (K_B * temp)))


def ln_product(temp):
    return 2 * np.log(N * THETA) - (H_C + H_SI) / (K_B * temp)


def two_site_density(energy, split, temp):
    """Exact two-state occupation, half of the sites higher by split."""
    total = 0.0
    for e in (energy, energy + split):
        b = THETA * np.exp(-e / (K_B * temp))
        total += 0.5 * N * b / (1 + b)
    return total


def exact_product(dmu, temp, split):
    return (two_site_density(H_C + dmu, split, temp)
            * two_site_density(H_SI - dmu, split, temp))


scan = np.array([exact_product(d, T0, 0.1) for d in np.linspace(-WINDOW, 0, 9)])
assert np.ptp(scan) / scan.mean() < 1e-7
single = exact_product(-0.2, T0, 0.0)
assert abs(single / np.exp(ln_product(T0)) - 1) < 1e-7
t_lo, t_hi = T0 - 1, T0 + 1
slope = (np.log(exact_product(-0.2, t_hi, 0.0) / exact_product(-0.2, t_lo, 0.0))
         / (1 / t_hi - 1 / t_lo))
assert abs(-K_B * slope - (H_C + H_SI)) < 1e-4

print(f"Example: T={T0:.0f} K, kT={kT:.4f} eV, N={N:.1e} cm^-3, theta={THETA:.0f}")
print(f"C-rich enthalpies: V_C {H_C:.1f} eV, V_Si {H_SI:.1f} eV, "
      f"sum {H_C + H_SI:.1f} eV")
for d in (0.0, -WINDOW / 2, -WINDOW):
    n_c, n_si = densities(d, T0)
    print(f"mu_C shift {d:5.2f} eV: n_C={n_c:.3e} n_Si={n_si:.3e} cm^-3, "
          f"product={n_c * n_si:.3e} cm^-6")
print(f"factor in each density across window = {np.exp(WINDOW / kT):.2f}")
print(f"enthalpy from temperature slope = {-K_B * slope:.3f} eV")
for t in (2000.0, 2100.0, 2200.0):
    print(f"product at {t:.0f} K = {np.exp(ln_product(t)):.3e} cm^-6")
rich = np.prod(densities(0.0, T0))
loose = np.prod(densities(-WINDOW, T0, dmu_si=0.0))
print(f"product change if mu_Si were held fixed: factor {loose / rich:.2f}")

# ---- Charged forms: rough levels measured from midgap, rough gap at T0
# "All-charge" means the states listed here. Negative carbon vacancies are left
# out, though they can matter in n-type SiC and would raise the doped factor.
GAP, DOS_MASS = 2.4, 1.0  # eV, electron masses (both bands)
band = 2 * (2 * np.pi * DOS_MASS * const.m_e * const.k * T0 / const.h**2)**1.5
n_i = band * 1e-6 * np.exp(-GAP / (2 * kT))
STATES_C = {0: 0.0, 1: -0.1, 2: -0.2}     # charge: energy at midgap, eV
STATES_SI = {0: 0.0, -1: -0.3, -2: 0.6}


def charge_sums(states, fermi):
    """All-charge density and net charge, both per neutral vacancy."""
    w = {q: np.exp(-(e + q * fermi) / kT) for q, e in states.items()}
    return sum(w.values()), sum(q * v for q, v in w.items())


def fermi_level(dmu, donors):
    n_c, n_si = densities(dmu, T0)

    def net(f):
        return (-2 * n_i * np.sinh(f / kT) + donors
                + n_c * charge_sums(STATES_C, f)[1]
                + n_si * charge_sums(STATES_SI, f)[1])
    return brentq(net, -0.9, 0.9, xtol=1e-13)


def total_over_neutral(fermi):
    return charge_sums(STATES_C, fermi)[0] * charge_sums(STATES_SI, fermi)[0]


DONORS = 1e19
f_rich, f_poor = fermi_level(0.0, 0.0), fermi_level(-WINDOW, 0.0)
f_doped = fermi_level(0.0, DONORS)
assert abs(f_poor - f_rich) < 0.01 * kT
assert abs(total_over_neutral(f_doped) / total_over_neutral(f_rich) - 1) > 0.5
print("Neglected effects at 2100 K, rough inputs")
print(f"gap {GAP:.1f} eV, intrinsic carrier density = {n_i:.2e} cm^-3")
print(f"all-charge/neutral, undoped: V_C {charge_sums(STATES_C, f_rich)[0]:.2f}, "
      f"V_Si {charge_sums(STATES_SI, f_rich)[0]:.2f}")
print(f"all-charge/neutral product, undoped = {total_over_neutral(f_rich):.1f}")
print(f"donors {DONORS:.0e} cm^-3: Fermi level {f_doped:.3f} eV above midgap")
print(f"all-charge/neutral product, doped = {total_over_neutral(f_doped):.1f}")
print(f"Fermi shift across carbon window, undoped = "
      f"{1000 * (f_poor - f_rich):.3f} meV")

# ---- Pairing: full enumeration of a ring of alternating C and Si sites
CELLS, Z0, BOND = 6, 1e-6, 1e6


def ring(u):
    """Isolated C, isolated Si and pair numbers per cell; clusters > 2 barred."""
    size = 2 * CELLS
    z = (Z0 * np.exp(u), Z0 * np.exp(-u))
    norm, sums = 0.0, np.zeros(3)
    for s in itertools.product((0, 1), repeat=size):
        near = [s[i - 1] + s[(i + 1) % size] for i in range(size)]
        if any(s[i] and near[i] == 2 for i in range(size)):
            continue
        pairs = sum(s[i] * s[(i + 1) % size] for i in range(size))
        w = z[0]**sum(s[0::2]) * z[1]**sum(s[1::2]) * BOND**pairs
        lone_c = sum(s[i] and near[i] == 0 for i in range(0, size, 2))
        lone_si = sum(s[i] and near[i] == 0 for i in range(1, size, 2))
        norm += w
        sums += w * np.array([lone_c, lone_si, pairs])
    return sums / norm / CELLS


ring_data = np.array([ring(u) for u in (-3.0, 0.0, 3.0)])
lone_product = ring_data[:, 0] * ring_data[:, 1]
full_product = ((ring_data[:, 0] + ring_data[:, 2])
                * (ring_data[:, 1] + ring_data[:, 2]))
# remaining spread is site blocking, of order the vacancy fraction
assert np.ptp(lone_product) / lone_product.mean() < 1e-3
assert np.ptp(ring_data[:, 2]) / ring_data[:, 2].mean() < 1e-3
assert abs(ring_data[1, 2] / (2 * BOND * lone_product[1]) - 1) < 1e-3
assert full_product.max() / full_product.min() > 2
print(f"ring: max/min of isolated product = "
      f"{lone_product.max() / lone_product.min():.6f}")
print(f"ring: max/min of product counting pairs = "
      f"{full_product.max() / full_product.min():.2f}")

BINDING = 4.0  # eV, rough; four neighbours per site
n_c0, n_si0 = densities(0.0, T0)
n_c1, n_si1 = densities(-WINDOW, T0)
pair_density = 4 * n_c0 * n_si0 / N * np.exp(BINDING / kT)
print(f"neutral pair density, binding {BINDING:.1f} eV = {pair_density:.2e} cm^-3")
print(f"pairs per isolated neutral V_Si: C-rich {pair_density / n_si0:.2f}, "
      f"C-poor {pair_density / n_si1:.1f}")
print(f"largest neutral vacant fraction (site blocking) = {n_c1 / N:.1e}")
pv = const.atm * (1e-6 / N) / const.e
print(f"pressure work per cell at 760 Torr = {pv:.1e} eV")
print(f"factor in product from 0.1 eV error in sum = {np.exp(0.1 / kT):.2f}")
print(f"log10 of equilibrium product (cm^-6) at 300 K = "
      f"{ln_product(300.0) / np.log(10):.0f}")
print("OK")
```

Running it gives:

```
Closed crystal, 1e8 C atoms, energies in kT
predicted x_C*x_Si = 1.00730e-06
Si excess -300000: x_C=3.0487e-04 x_Si=3.3040e-03 product=1.00729e-06
   mu_C=1.1885 kT, mu_C+mu_Si-g=-0.00361 kT
Si excess       0: x_C=1.0036e-03 x_Si=1.0036e-03 product=1.00729e-06
   mu_C=-0.0037 kT, mu_C+mu_Si-g=-0.00201 kT
Si excess  300000: x_C=3.2957e-03 x_Si=3.0563e-04 product=1.00729e-06
   mu_C=-1.1950 kT, mu_C+mu_Si-g=-0.00361 kT
Example: T=2100 K, kT=0.1810 eV, N=4.8e+22 cm^-3, theta=150
C-rich enthalpies: V_C 5.0 eV, V_Si 7.7 eV, sum 12.7 eV
mu_C shift  0.00 eV: n_C=7.209e+12 n_Si=2.389e+06 cm^-3, product=1.722e+19 cm^-6
mu_C shift -0.20 eV: n_C=2.177e+13 n_Si=7.910e+05 cm^-3, product=1.722e+19 cm^-6
mu_C shift -0.40 eV: n_C=6.574e+13 n_Si=2.619e+05 cm^-3, product=1.722e+19 cm^-6
factor in each density across window = 9.12
enthalpy from temperature slope = 12.700 eV
product at 2000 K = 5.153e+17 cm^-6
product at 2100 K = 1.722e+19 cm^-6
product at 2200 K = 4.182e+20 cm^-6
product change if mu_Si were held fixed: factor 9.12
Neglected effects at 2100 K, rough inputs
gap 2.4 eV, intrinsic carrier density = 6.13e+17 cm^-3
all-charge/neutral, undoped: V_C 5.76, V_Si 6.28
all-charge/neutral product, undoped = 36.2
donors 1e+19 cm^-3: Fermi level 0.506 eV above midgap
all-charge/neutral product, doped = 108.0
Fermi shift across carbon window, undoped = 0.067 meV
ring: max/min of isolated product = 1.000054
ring: max/min of product counting pairs = 5.03
neutral pair density, binding 4.0 eV = 5.71e+06 cm^-3
pairs per isolated neutral V_Si: C-rich 2.39, C-poor 21.8
largest neutral vacant fraction (site blocking) = 1.4e-09
pressure work per cell at 760 Torr = 1.3e-05 eV
factor in product from 0.1 eV error in sum = 1.74
log10 of equilibrium product (cm^-6) at 300 K = -164
OK
```
